Absorbed spin current larger than charge current in spin-orbit torque

**Question.** A charge current runs along a heavy-metal strip 5 nm thick, beneath a magnet 100 nm long. The spin Hall efficiency is 0.2. How large is the spin current absorbed by the magnet compared with the charge current in the strip, how does the ratio scale, and can it exceed one without violating a conservation law?

**Answer.** Let the charge current flow along x and let z point from the bottom of the strip up to the magnet. The strip has thickness t and width w; the magnet has length L and the same width. The charge current density j is uniform and, for now, confined to the heavy metal.

The spin Hall effect sends electrons of opposite spin in opposite vertical directions. This produces a spin current along z, with spins along the in-plane direction y. The magnetization is taken perpendicular to y, so that the incoming spins can exert their full torque. Only magnitudes are used; the sign of the effect fixes the direction of the torque.

Spin current is measured here in charge units: one ampere of it carries angular momentum ħ/2 for each elementary charge e. The efficiency ξ is the absorbed spin current density J_s divided by j:

J_s = ξ j.

**The two areas**

The charge current crosses the end face of the strip, of area wt. The spin current crosses the interface under the magnet, of area wL. Therefore

I_c = j w t,

I_s = ξ j w L.

Dividing the second by the first cancels j and w:

I_s / I_c = ξ L / t.

With the given numbers,

I_s / I_c = 0.2 × (100 nm / 5 nm) = 0.2 × 20 = 4.

At fixed ξ, the ratio is proportional to the magnet length and inversely proportional to the strip thickness. Its large value comes from the area ratio of 20, since the ratio of current densities is only 0.2.

For a strip 50 nm wide at j = 10 MA/cm², the charge current is 25 μA and the absorbed spin current is 100 μA in charge units. The torque is the angular momentum delivered per unit time:

τ = (ħ/2)(I_s/e) = 3.3 × 10⁻²⁰ N m.

Electrons pass along the strip at the net rate I_c/e; "per passing electron" below always means per unit of this net flow. The angular momentum given to the magnet per passing electron is thus

τ / (I_c/e) = (ħ/2)(I_s/I_c) = 4 × ħ/2 = 2ħ.

An electron carries a spin component of only ħ/2, so this result needs an account of charge, angular momentum and energy.

**Charge is not multiplied**

No net charge enters the magnet in this model. Electrons that cross the interface are balanced by electrons that return, and the same 25 μA leaves the far end of the strip. The 100 μA is a flow of angular momentum expressed in charge units, and no wire carries it as charge.

Electrons can contribute repeatedly because the interface is hit many times for each electron of net flow along the strip. To estimate how often, take carriers of density n moving isotropically at the Fermi speed v_F. If α is the angle between the velocity and the interface normal, the mean normal speed toward the interface, counted over all carriers, is

∫₀^{π/2} v_F cos α (sin α / 2) dα = v_F/4.

The interface therefore receives (n v_F/4)wL hits per unit time. With drift speed v_d, the number of electrons passing along the strip per unit time is n v_d w t. Their quotient is

hits per passing electron = v_F L / (4 v_d t).

Take the rough values n = 10²⁹ m⁻³ and v_F = 10⁶ m/s. (A free-electron gas of this density has v_F = 1.7 × 10⁶ m/s; averaging over its Fermi sea gives about 10⁶ hits, the same order as below.) The drift speed is v_d = j/(ne) = 6.2 m/s. This gives

10⁶ × 20 / (4 × 6.2) ≈ 8 × 10⁵ hits.

These hits are not independent, since an electron scattered near the interface may return at once. The count nevertheless shows the scale: the mean transfer per hit is about 4/(8 × 10⁵) = 5 × 10⁻⁶ in units of ħ/2. A single spin reversal could transfer ħ, which is two such units. The average of 2ħ per passing electron therefore requires no impossible individual event. The mean is small because almost all hits come in cancelling pairs of opposite spin. With the interface conductance G used below, the spin splitting at the interface is 40 μV, and the unbalanced hits number roughly 5 per passing electron, each giving about 0.8 of ħ/2. The count is a quotient of rates, not the history of one electron. With these values, the free-electron mass and the resistivity used below, the diffusion constant is about 6 × 10⁻⁵ m²/s; a mass chosen to match n and v_F gives 1 × 10⁻⁴ m²/s and shortens the crossing time below by 40 %. The mean free path is only 0.2 to 0.3 nm, about one atomic spacing, so these are order-of-magnitude figures. An electron that crosses the 100 nm then does so by diffusion in about 3 × 10⁻¹¹ s, against a drift time L/v_d = 16 ns, and meets the interface only about 10³ times. Electrons cross in each direction about a hundred times more often than the net rate. These crossings supply one third of the hits; the other two thirds come from electrons that leave by the end they entered.

If each electron instead entered the magnet once with spin polarization P, and gave up just that polarization, the ratio would be P, which cannot exceed one. That limit belongs to single-pass transfer and does not apply to repeated contact.

**The lattice supplies the angular momentum**

Repeated contact is not enough by itself. An electron that has given its spin to the magnet must acquire a new average polarization before it can give more. Spin-orbit coupling links electron spin to the crystal lattice, so electron spin alone is not conserved.

In the diffusion model, let R(z) be the net spin passed from the electrons to the lattice per unit volume and time, in the same charge units. In steady state the spin density does not change, so

dJ_s/dz = −R.

No spin current leaves through the bottom face, hence J_s(0) = 0. Integrating from z = 0 to z = t gives

J_s(t) = −∫₀ᵗ R dz.

The left side is the magnet's gain per unit area and time, provided no spin is lost at the interface itself; any such loss also goes to the lattice. The integral on the right is the lattice's gain. The two gains add to zero:

magnet gain + lattice gain = 0.

Physically, deflection sends one spin toward the magnet and leaves a net excess of the opposite spin in the strip (with an imperfect absorber, a layer next to the magnet holds the same spin, but the opposite excess below it is larger). That excess relaxes into the lattice. The magnet receives 2ħ per passing electron, and the lattice, with the support that holds it, receives −2ħ.

**The source supplies the energy**

The electric field in the strip is ρj, where ρ is the resistivity. For a rough value ρ = 200 μΩ cm, the voltage along the magnet is

V = ρ j L = 20 mV,

so the source supplies eV = 20 meV per passing electron over this length.

To compare this with the work done on the magnet, let **m** be the unit vector along the magnetization and **p** the unit vector along the incoming spins. The torque is

**τ** = τ **m** × (**p** × **m**) = τ[**p** − **m**(**m**·**p**)].

If the magnet precesses on a circular cone about **p** at angular frequency ω, the power delivered is

ω **p**·**τ** = τω[1 − (**m**·**p**)²] ≤ τω.

The elliptical orbits of a thin-film magnet do not obey the equality; their mean power is τω times the area of the orbit projected along **p**, divided by π, so the bound still holds. Per passing electron this is at most 2ħω. At a precession frequency of 10 GHz it equals 0.083 meV, or 0.41 % of the supplied 20 meV. Most of the energy becomes heat.

A longer magnet does not upset this budget. At fixed j, ω, ρ, ξ and t, both the largest work and the supplied energy per electron grow in proportion to L. At fixed ω but much smaller j, the estimated work could exceed eρjL. That estimate omits spin pumping: a precessing magnet sends spin back into the strip at a rate that does not depend on j. In the diffusion model of the next section, for **m** perpendicular to **p**, pumping changes the interface condition to J_s(t) = G(μ_t − ħω/e). With 0.2 as the bulk angle and the G given there, the backflow at 10 GHz cancels 37 % of the absorbed spin current at 10 MA/cm² and all of it at about 3.7 MA/cm². For an absorbed efficiency of 0.2 the figures are 26 % and 2.6 MA/cm². Below that current the magnet loses energy to the strip, and the precession must be driven from outside. The magnet's own damping raises the current needed to sustain it: for a damping of 0.01 in 1 nm at 1.2 MA/m, from 3.7 to about 13 MA/cm² and from 2.6 to about 9 MA/cm². The pumped spin also produces an inverse spin Hall voltage, which V = ρjL omits; it lowers the source voltage, by about 0.06 mV for a bulk angle of 0.2. The spin accumulation driven by the current itself lowers it by a further 0.3 mV in the same model.

**If 0.2 is the bulk spin Hall angle**

The value four assumes that 0.2 already describes the absorbed spin current. Suppose instead that 0.2 is the bulk spin Hall angle θ, the ratio before back-diffusion and interface losses. Let μ(z) be the difference between the electrochemical potentials of the two spins, expressed as a voltage. With conductivity σ = 1/ρ, half of it for each spin,

J_s = θj − (σ/2) dμ/dz.

For spin diffusion length λ, the steady-state equation is d²μ/dz² = μ/λ². Its general solution is

μ = A cosh(z/λ) + B sinh(z/λ).

Define g = σ/(2λ). Substitution into J_s gives

J_s = θj − g[A sinh(z/λ) + B cosh(z/λ)].

The condition J_s(0) = 0 gives B = θj/g. Write C = cosh(t/λ), S = sinh(t/λ) and μ_t = μ(t). The solution at the top face gives

A = (μ_t − θjS/g)/C.

Inserting A and B into the spin current at the top yields

J_s(t) = θj(1 − C) − gSμ_t/C + θjS²/C.

The terms in θj combine as (C − C² + S²)/C. Since C² − S² = 1, this equals (C − 1)/C = 1 − 1/C. Thus

J_s(t) = θj[1 − sech(t/λ)] − g tanh(t/λ) μ_t.

An interface of spin conductance G obeys J_s(t) = Gμ_t. Replacing μ_t by J_s(t)/G and collecting J_s(t) gives

J_s(t) = θj [1 − sech(t/λ)] G / [G + g tanh(t/λ)].

For rough values λ = 1.5 nm and G = 5 × 10¹⁴ S/m², g is 1.67 × 10¹⁴ S/m². The thickness factor is 0.929 and the interface factor is 0.750, so

I_s/I_c = 4 × 0.929 × 0.750 ≈ 2.8.

These factors must not be applied to an efficiency that already includes them.

The perfect absorber, G much larger than g, was also treated as a random walk. Electrons hopped vertically with a small spin-dependent bias corresponding to θ = 0.2, relaxed with λ = 1.5 nm, and had their spins randomized at the top face. Extrapolated from 100 and 200 layers, the walk gave the magnet 3.714 and the lattice −3.714, in units of ħ/2 per passing electron. The diffusion formula gives 3.715. Both omit the inverse spin Hall feedback of the spin accumulation on the charge current, an effect of order θ²; including it lowers 3.715 to 3.67 and, with finite G, 2.79 to 2.75.

The formula also limits the advice to make the strip thin. For t much smaller than λ, 1 − sech(t/λ) ≈ t²/(2λ²). With a perfect absorber the ratio becomes

I_s/I_c ≈ θLt/(2λ²),

which vanishes as t goes to zero. This limit is formal: for λ = 1.5 nm it means a few atomic layers, where diffusion no longer applies. For t much larger than λ the ratio approaches θL/t for a perfect absorber and (θL/t) G/(G + g) otherwise. At fixed θ, λ and L, the largest ratio therefore occurs at an intermediate thickness. The law ξL/t describes thinning only while ξ stays fixed.

**A tungsten strip and other losses**

The example lies in the rough regime of β-tungsten under a thin CoFeB magnet. The resistivities, diffusion length and interface conductance used here are rough values that vary with film growth and with the method of extraction.

A metallic magnet also carries charge. In parallel layers under the same field, each current is proportional to thickness divided by resistivity. For 5 nm at 200 μΩ cm and 1 nm at 150 μΩ cm, the heavy metal's share is

(5/200) / (5/200 + 1/150) = 0.789.

Relative to the total current, the ratio four becomes 3.2. This assumes full current sharing. Current enters the magnet within a few nanometres of its ends, so under a 100 nm magnet in metallic contact sharing is almost full: the mean share is about 0.79 to 0.80. If 0.2 is the bulk angle and sharing is full, the ratio is 2.2.

Geometry can matter more. If the strip is wider than the magnet, charge passing beside the magnet contributes to I_c but not to I_s. At fixed j, and neglecting shunting and spin that diffuses in at the side edges (about 2 % for the G above, 3 % for a perfect absorber), a strip twice as wide as the magnet halves the ratio, from four to two. With parallel sharing the change is from 3.2 to about 1.7; assuming the same field under and beside the magnet would give 1.8, but a magnet of finite length lowers the field beneath it.

Two further estimates concern the ends of the magnet and heating. End regions about one diffusion length long set the scale 2λ/L = 3 %. Where the strip extends past the magnet, spin accumulated outside diffuses in, and the diffusion model gives a gain of about 1 % for the G above and 1.5 % for a perfect absorber. Heat flowing straight down through 100 nm of oxide, with rough conductivity 1.4 W/(m K), gives a temperature rise across the oxide of about 7 K; for a strip only 50 nm wide, sideways spreading reduces this to about 3 K. Both figures omit thermal boundary resistance, which adds 1 K for each 10⁻⁸ m² K/W, any rise in the substrate, and the Joule heat of the magnet. At the same j in the heavy metal under the magnet, that heat adds 27 %, giving 9 K for flow straight down. Beyond the magnet the strip then carries the whole current and produces about 1.6 times as much heat per unit length, so with sideways spreading the mean rise under the magnet is about 3.8 K. All these figures scale as j². The effect of this warming on the ratio is not estimated here.

The ratio measures the torque of the form τ **m** × (**p** × **m**) per unit charge current and does not by itself predict switching. It leaves out any field-like interface torque and the Oersted field of the strip, about 0.27 mT averaged over the magnet, whose torque is 4 to 5 % of τ for a magnetization of 1.0 to 1.3 MA/m. The torque expression above vanishes when **m** is parallel to **p**, and the current needed to switch also depends on the magnet's anisotropy and size. In a single-domain model the threshold is proportional to the damping when the easy axis lies along **p**, but it is nearly independent of damping for an easy axis along the film normal and a slowly raised current. In that case the torque alone only pulls **m** toward **p** and leaves the final state to chance; something must break the symmetry, such as a field along the current. The threshold is reached when τ divided by the magnetic moment is about half the anisotropy field. At 10 MA/cm² and 1.2 MA/m this quotient is 5.5 mT, so an anisotropy field of 0.1 T needs about 90 MA/cm² in this model, with about 80 times the Joule heat estimated above. The spin current required grows with the magnet's volume, hence with L, so at fixed anisotropy field a longer magnet raises the ratio without lowering the charge current needed. The numerical output below lists the inputs and the main results; the figures for the Fermi sea, spin pumping, inverse spin Hall feedback, current entry, edge gains, the wider strip with sharing, diffusive crossing, unbalanced hits, the magnet's own damping, the switching current, the Oersted torque, the magnet's own heating and sideways heat spreading are separate estimates and do not appear in it.

Computed results

```
Absorbed spin Hall efficiency: 0.20
Magnet length: 100 nm
Heavy-metal thickness: 5 nm
Strip width: 50 nm
Area ratio L/t: 20.0
Absorbed spin-to-charge current ratio: 4.00
Angular momentum per passing electron: 2.00 hbar
Charge current density: 10.0 MA/cm2
Charge current: 25.0 uA
Spin current in charge units: 100.0 uA
Torque on magnet: 3.291e-20 N m
Carrier density (rough): 1.0e+29 m^-3
Fermi speed (rough): 1.0e+06 m/s
Drift speed: 6.24 m/s
Interface hits per passing electron: 8.01e+05
Mean spin given per hit: 4.99e-06 hbar/2
Random walk, magnet gain: 3.714 hbar/2 per electron
Random walk, lattice gain: -3.714 hbar/2 per electron
Diffusion formula, magnet gain: 3.715 hbar/2
Heavy-metal resistivity (rough): 200 uohm cm
Voltage along magnet length: 20.0 mV
Energy supplied per electron: 20.00 meV
Precession frequency: 10 GHz
Largest work on magnet per electron: 0.0827 meV
Work / supplied energy: 0.41 %
Spin diffusion length (rough): 1.5 nm
Interface spin conductance G (rough): 5.0e+14 S/m2
Heavy-metal spin conductance g: 1.67e+14 S/m2
Thickness factor if 0.2 is bulk angle: 0.929
Interface factor if 0.2 is bulk angle: 0.750
Ratio if 0.2 is bulk angle: 2.79
Magnet thickness: 1.0 nm
Magnet resistivity (rough): 150 uohm cm
Heavy-metal current share, full shunting: 0.789
Ratio to total current, full shunting: 3.16
Ratio, bulk angle and full shunting: 2.20
Edge effect estimate 2 lam/L: 3.0 %
Oxide thickness: 100 nm
Oxide thermal conductivity (rough): 1.4 W/(m K)
Heating estimate: 7.1 K
```
